# Why Short Trajectories Suppress Shot Noise in a Ballistic Cavity: verification in Python

```python
"""Shot noise of a ballistic chaotic cavity, tested on the open kicked rotator.

Result under test: F = sum T(1-T) / sum T falls below 1/4 as
    F ~ (1/4) exp(-tau_E/tau_D),  tau_E = [ln(N^2/M) + const] / lyap,
because paths that leave early fill phase-space bands larger than one quantum
state, and these bands carry transmission eigenvalues T = 0 or 1.
M: sites on the unit torus (one state has area 1/M); N: channels per lead;
K: kick strength; lyap: Lyapunov exponent per kick; tau_D = M/(2N) kicks.
A lead is a strip of positions of width N/M. Time is counted in kicks.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft

K = 8.0
TAU_D = 5.0
WIDTH = 1.0 / (2.0 * TAU_D)
LEADS = [(0.040, 0.555), (0.200, 0.580), (0.390, 0.845)]
SIZES = [200, 400, 800, 1600, 3200]
ENERGIES = 2 * np.pi * (np.arange(8) + 0.5) / 8
rng = np.random.default_rng(12)


def exit_amplitudes(M, N, start1, start2, tol=2e-6, max_steps=150):
    """Amplitudes [input, output] for leaving at kick 1, 2, ... by lead 2 or 1."""
    m = np.arange(M)
    phase = (np.pi * ((m * m) % (2 * M)) / M
             - M * K / (4 * np.pi) * np.cos(2 * np.pi * m / M) - np.pi / 8)
    chirp = np.exp(1j * phase).astype(np.complex64)
    psi = np.zeros((N, M), dtype=np.complex64)
    psi[np.arange(N), start1 + np.arange(N)] = 1
    trans, refl, escaped = [], [], 0.0
    for step in range(max_steps):
        psi *= chirp
        psi = fft(psi, axis=1, norm="ortho", overwrite_x=True)
        psi *= chirp
        t_part = psi[:, start2:start2 + N].copy()
        r_part = psi[:, start1:start1 + N].copy()
        escaped += float(np.linalg.norm(t_part))**2
        escaped += float(np.linalg.norm(r_part))**2
        trans.append(t_part)
        if step < 5:
            refl.append(r_part)
        psi[:, start2:start2 + N] = 0
        psi[:, start1:start1 + N] = 0
        if float(np.linalg.norm(psi))**2 < tol * N:
            break
    return trans, refl, escaped / N


def at_energies(trans, energies):
    """Fourier sum over exit times; result [energy, input, output]."""
    steps = np.arange(1, len(trans) + 1)
    phases = np.exp(1j * np.outer(energies, steps)).astype(np.complex64)
    return np.tensordot(phases, np.array(trans), axes=(1, 0))


def gram(block):
    """t^dagger t in the space of incoming channels."""
    b = block.astype(complex)
    return b.conj() @ b.T


def dense_transmission(floquet, N, start1, start2, energy):
    """Transmission matrix [output, input] from the resolvent."""
    M = len(floquet)
    closed = floquet.copy()
    closed[:, start1:start1 + N] = 0
    closed[:, start2:start2 + N] = 0
    inside = np.linalg.solve(np.exp(-1j * energy) * np.eye(M) - closed,
                             floquet[:, start1:start1 + N])
    return inside[start2:start2 + N]


# ---- exit-time sum against the resolvent with an explicitly built matrix
M0, N0 = 200, 20
s1, s2 = [int(round(a * M0)) for a in LEADS[0]]
m = np.arange(M0)
cosine = np.cos(2 * np.pi * m / M0)
kicked = np.exp(1j * np.pi * (m[:, None] - m[None, :])**2 / M0
                - 1j * M0 * K / (4 * np.pi) * (cosine[:, None] + cosine[None, :])
                - 1j * np.pi / 4) / np.sqrt(M0)
assert np.allclose(kicked.conj().T @ kicked, np.eye(M0), atol=1e-9)
series, _, _ = exit_amplitudes(M0, N0, s1, s2, tol=1e-9, max_steps=800)
from_series = at_energies(series, [0.7])[0].T
from_resolvent = dense_transmission(kicked, N0, s1, s2, 0.7)
series_error = np.max(np.abs(from_series - from_resolvent))
assert series_error < 1e-3  # single precision and a finite number of kicks

# ---- control: random symmetric unitary matrix, which has no trajectories
noise_sum = trans_sum = 0.0
for _ in range(60):
    z = rng.normal(size=(M0, M0)) + 1j * rng.normal(size=(M0, M0))
    q, r = np.linalg.qr(z)
    u = q * (np.diag(r) / np.abs(np.diag(r)))
    t = dense_transmission(u.T @ u, N0, s1, s2, 0.0)
    T = np.linalg.svd(t, compute_uv=False)**2
    noise_sum += np.sum(T * (1 - T))
    trans_sum += np.sum(T)
fano_random = noise_sum / trans_sum
fano_random_formula = (N0 + 1)**2 / (2 * N0 * (2 * N0 + 3))
assert abs(fano_random - fano_random_formula) < 0.01

# ---- classical map: Lyapunov exponent and weight of regular islands
x_old, x = rng.random(4000), rng.random(4000)
d_old, d = np.zeros(4000), np.ones(4000)
for _ in range(299):
    x_new = (2 * x - x_old + K / (2 * np.pi) * np.sin(2 * np.pi * x)) % 1
    d_new = (2 + K * np.cos(2 * np.pi * x)) * d - d_old
    x_old, x, d_old, d = x, x_new, d, d_new
growth = np.log(np.abs(d) + 1e-300) / 299
lyap = np.mean(growth)
island_fraction = np.mean(growth < 0.5 * np.log(K / 2))
assert abs(lyap - np.log(K / 2)) < 0.06
assert island_fraction < 0.01

# ---- classical open map: exit time and stretching |dx_n/dp_0| at exit
exit_time, exit_stretch = [], []
for a1, a2 in LEADS:
    count = 60000
    entry = np.where(np.arange(count) % 2 == 0, a1, a2)
    x_old = entry + WIDTH * rng.random(count)
    x = (x_old + rng.random(count)
         + K / (4 * np.pi) * np.sin(2 * np.pi * x_old)) % 1
    d_old, d = np.zeros(count), np.ones(count)
    for n in range(1, 201):
        out = ((x >= a1) & (x < a1 + WIDTH)) | ((x >= a2) & (x < a2 + WIDTH))
        exit_time.append(np.full(np.sum(out), n))
        exit_stretch.append(np.abs(d[out]))
        x_old, x, d_old, d = x_old[~out], x[~out], d_old[~out], d[~out]
        if len(x) == 0:
            break
        x_new = (2 * x - x_old + K / (2 * np.pi) * np.sin(2 * np.pi * x)) % 1
        d_new = (2 + K * np.cos(2 * np.pi * x)) * d - d_old
        x_old, x, d_old, d = x, x_new, d, d_new
exit_time = np.concatenate(exit_time)
exit_stretch = np.concatenate(exit_stretch)
dwell_classical = np.mean(exit_time)
assert abs(dwell_classical - TAU_D) < 0.1

# ---- quantum noise against system size at fixed dwell time
fano, mean_T, small_band = [], [], []
worst_sum_rule = 0.0
for M in SIZES:
    N = int(round(WIDTH * M))
    all_T = []
    for index, (a1, a2) in enumerate(LEADS):
        trans, refl, total = exit_amplitudes(
            M, N, int(round(a1 * M)), int(round(a2 * M)))
        worst_sum_rule = max(worst_sum_rule, abs(total - 1))
        grams = [gram(b) for b in at_energies(trans, ENERGIES)]
        all_T.extend(np.linalg.eigvalsh(g) for g in grams)
        if M == SIZES[-1] and index == 0:
            keep_trans, keep_refl, keep_grams = trans[:5], refl[:5], grams
    all_T = np.concatenate(all_T)
    fano.append(np.sum(all_T * (1 - all_T)) / np.sum(all_T))
    mean_T.append(np.mean(all_T))
    small_band.append(np.mean(exit_stretch > N * N / M))
fano, small_band = np.array(fano), np.array(small_band)
assert worst_sum_rule < 1e-4
assert max(abs(np.array(mean_T) - 0.5)) < 0.08

log_M = np.log(SIZES[1:])
slope_quantum = np.polyfit(log_M, np.log(fano[1:]), 1)[0]
slope_classical = np.polyfit(log_M, np.log(small_band[1:]), 1)[0]
slope_law = -1 / (lyap * TAU_D)
assert abs(slope_quantum - slope_law) < 0.05
assert abs(slope_quantum - slope_classical) < 0.05
ratio = fano / (small_band / 4)
assert 0.8 < ratio[-1] < 1.4  # a band's cutoff is one state only in order

# ---- cause: channels with a sharp exit time carry almost no noise
M, N = SIZES[-1], int(round(WIDTH * SIZES[-1]))
vectors, sharp_share, leak = [], [], []
for n in range(5):
    weight, sharp = 0.0, 0
    for block in (keep_trans[n], keep_refl[n]):
        values, states = np.linalg.eigh(gram(block))
        if n == 0 and block is keep_trans[0]:
            first_band_states = int(np.sum(values > 0.5))
        chosen = values > 0.9
        vectors.append(states[:, chosen])
        leak.extend(1 - values[chosen])
        weight += np.sum(values)
        sharp += np.sum(chosen)
    sharp_share.append(sharp / weight)
assert abs(first_band_states - N * N / M) <= 1.5
assert sharp_share[0] > 0.8 and sharp_share[4] < 0.25
basis, _ = np.linalg.qr(np.concatenate(vectors, axis=1))
sharp_dim = basis.shape[1]
noise_sharp = noise_all = 0.0
for g in keep_grams:
    noise_operator = g - g @ g
    noise_all += np.trace(noise_operator).real / len(keep_grams)
    noise_sharp += (np.trace(basis.conj().T @ noise_operator @ basis).real
                    / len(keep_grams))
per_sharp = noise_sharp / sharp_dim
per_rest = (noise_all - noise_sharp) / (N - sharp_dim)
assert per_sharp < 0.3 * per_rest

# ---- distribution of T at the largest size: silent part plus random part
edge = 0.05
edge_seen = np.mean((all_T < edge) | (all_T > 1 - edge))
edge_random = 4 / np.pi * np.arcsin(np.sqrt(edge))
edge_two_part = 1 - 4 * fano[-1] * (1 - edge_random)
assert abs(edge_seen - edge_two_part) < 0.1
assert edge_seen > edge_random + 0.1

# ---- estimate for a GaAs/AlGaAs cavity (rough typical parameters)
side, opening = 5e-6, 1.5e-6            # m
density, mobility = 3e15, 1e3           # m^-2, m^2/Vs
temperature, bias = 0.05, 0.2e-3        # K, V
mass, permittivity = 0.067 * const.m_e, 12.9
lyap_bounce, lifetime_ratio = 1.0, 50.0
k_F = np.sqrt(2 * np.pi * density)
v_F = const.hbar * k_F / mass
E_F = (const.hbar * k_F)**2 / (2 * mass)
perimeter, area = 4 * side, side**2
N_dev, M_dev = k_F * opening / np.pi, k_F * perimeter / np.pi
chord = np.pi * area / perimeter
dwell_bounces = perimeter / (2 * opening)
dwell_time = dwell_bounces * chord / v_F
ehrenfest_bounces = np.log(N_dev**2 / M_dev) / lyap_bounce
fano_dev = 0.25 * np.exp(-ehrenfest_bounces / dwell_bounces)
half_bias = const.e * bias / (2 * const.k * temperature)
noise_warm = fano_dev / np.tanh(half_bias) + (1 - fano_dev) / half_bias
free_path = v_F * mobility * mass / const.e
bohr = (4 * np.pi * const.epsilon_0 * permittivity * const.hbar**2
        / (mass * const.e**2))
excitation = const.e * bias
ee_rate = (E_F / (4 * np.pi * const.hbar) * (excitation / E_F)**2
           * (np.log(E_F / excitation) + np.log(4 / (bohr * k_F)) + 0.5))

print(f"Kick strength K = {K:.1f}; dwell time tau_D = {TAU_D:.1f} kicks")
print(f"Lead width N/M = {WIDTH:.2f}; lead starts (x) = {LEADS}")
print(f"Lyapunov exponent = {lyap:.3f} per kick; ln(K/2) = {np.log(K/2):.3f}")
print(f"Fraction of slowly spreading orbits = {island_fraction:.4f}")
print(f"Classical mean exit time = {dwell_classical:.3f} kicks")
print(f"Exit-time sum against resolvent, largest error = {series_error:.1e}")
print(f"Sum rule over exit times, largest error = {worst_sum_rule:.1e}")
print(f"Random matrix M=200, N=20: F = {fano_random:.4f}, "
      f"formula {fano_random_formula:.4f}")
print("M, N, N^2/M, tau_E (kicks, const=0), mean T, F, "
      "law with const=0, small-band fraction/4, ratio")
for i, size in enumerate(SIZES):
    n_ch = int(round(WIDTH * size))
    t_E = np.log(n_ch**2 / size) / lyap
    print(f"  {size:5d} {n_ch:4d} {n_ch**2/size:5.1f} {t_E:6.3f} "
          f"{mean_T[i]:.3f} {fano[i]:.4f} {0.25*np.exp(-t_E/TAU_D):.4f} "
          f"{small_band[i]/4:.4f} {ratio[i]:.3f}")
print(f"Exponent d ln F/d ln M, M = 400 to 3200: quantum {slope_quantum:.3f}")
print(f"  same from classical band count: {slope_classical:.3f}")
print(f"  same from -1/(lyap tau_D): {slope_law:.3f}")
print(f"M=3200, first leads: singular values^2 > 0.5 of t_1: "
      f"{first_band_states}; N^2/M = {N*N/M:.1f}")
print("Number of sharp states (>0.9) / total exit weight, kicks 1 to 5: "
      + " ".join(f"{s:.3f}" for s in sharp_share))
print(f"Sharp-exit channels: {sharp_dim} of {N}; mean leak {np.mean(leak):.4f}")
print(f"Noise per sharp channel = {per_sharp:.4f}")
print(f"Noise per remaining channel = {per_rest:.4f}; random value {1/8:.4f}")
print(f"M=3200, share of T within {edge} of 0 or 1: {edge_seen:.3f}")
print(f"  two-part picture {edge_two_part:.3f}; random only {edge_random:.3f}")
print(f"GaAs cavity: side {side*1e6:.1f} um, openings {opening*1e6:.1f} um, "
      f"density {density*1e-4:.1e} cm^-2")
print(f"  mobility {mobility*1e4:.1e} cm2/Vs, T {temperature:.2f} K, "
      f"bias {bias*1e3:.1f} mV, lyap {lyap_bounce:.1f} per bounce")
print(f"  Fermi wavelength {2*np.pi/k_F*1e9:.1f} nm, velocity {v_F:.2e} m/s, "
      f"Fermi energy {E_F/const.e*1e3:.1f} meV")
print(f"  N = {N_dev:.1f}, M = {M_dev:.0f}, N^2/M = {N_dev**2/M_dev:.2f}")
print(f"  mean chord {chord*1e6:.2f} um; tau_E {ehrenfest_bounces:.2f} bounces; "
      f"tau_D {dwell_bounces:.2f} bounces = {dwell_time*1e12:.0f} ps")
print(f"  estimated F (const=0) = {fano_dev:.3f}")
print(f"  total noise/(2eI) with thermal part = {noise_warm:.3f}")
print(f"  transport free path {free_path*1e6:.0f} um; "
      f"dwell path {dwell_bounces*chord*1e6:.1f} um")
print(f"  small-angle free path {free_path/lifetime_ratio*1e6:.1f} um "
      f"(assumed transport/quantum lifetime ratio {lifetime_ratio:.0f})")
print(f"  electron-electron time {1e12/ee_rate:.0f} ps; "
      f"dwell/this time = {dwell_time*ee_rate:.2f}")
print("OK")
```

It prints:

```
Kick strength K = 8.0; dwell time tau_D = 5.0 kicks
Lead width N/M = 0.10; lead starts (x) = [(0.04, 0.555), (0.2, 0.58), (0.39, 0.845)]
Lyapunov exponent = 1.402 per kick; ln(K/2) = 1.386
Fraction of slowly spreading orbits = 0.0000
Classical mean exit time = 5.006 kicks
Exit-time sum against resolvent, largest error = 4.9e-06
Sum rule over exit times, largest error = 1.6e-06
Random matrix M=200, N=20: F = 0.2573, formula 0.2564
M, N, N^2/M, tau_E (kicks, const=0), mean T, F, law with const=0, small-band fraction/4, ratio
    200   20   2.0  0.494 0.463 0.1991 0.2265 0.1852 1.075
    400   40   4.0  0.989 0.469 0.1821 0.2051 0.1706 1.068
    800   80   8.0  1.483 0.472 0.1624 0.1858 0.1525 1.065
   1600  160  16.0  1.977 0.473 0.1472 0.1683 0.1362 1.081
   3200  320  32.0  2.472 0.473 0.1333 0.1525 0.1258 1.060
Exponent d ln F/d ln M, M = 400 to 3200: quantum -0.149
  same from classical band count: -0.148
  same from -1/(lyap tau_D): -0.143
M=3200, first leads: singular values^2 > 0.5 of t_1: 32; N^2/M = 32.0
Number of sharp states (>0.9) / total exit weight, kicks 1 to 5: 0.937 0.860 0.281 0.197 0.000
Sharp-exit channels: 133 of 320; mean leak 0.0066
Noise per sharp channel = 0.0017
Noise per remaining channel = 0.1036; random value 0.1250
M=3200, share of T within 0.05 of 0 or 1: 0.639
  two-part picture 0.620; random only 0.287
GaAs cavity: side 5.0 um, openings 1.5 um, density 3.0e+11 cm^-2
  mobility 1.0e+07 cm2/Vs, T 0.05 K, bias 0.2 mV, lyap 1.0 per bounce
  Fermi wavelength 45.8 nm, velocity 2.37e+05 m/s, Fermi energy 10.7 meV
  N = 65.6, M = 874, N^2/M = 4.92
  mean chord 3.93 um; tau_E 1.59 bounces; tau_D 6.67 bounces = 110 ps
  estimated F (const=0) = 0.197
  total noise/(2eI) with thermal part = 0.231
  transport free path 90 um; dwell path 26.2 um
  small-angle free path 1.8 um (assumed transport/quantum lifetime ratio 50)
  electron-electron time 401 ps; dwell/this time = 0.28
OK
```
